# London Attraction of Two Identical Dipole-Coupled Quantum Oscillators: a numerical check

```python
"""London attraction of two identical isotropic charged oscillators.

Result under test: with polarizability volume alpha and quantum hbar*omega0,
the dipole-coupled ground-state energy at separation R tends to -C6/R^6,
    C6 = (3/4) * hbar*omega0 * alpha^2,
and is exactly half the sum over c = 1, 1, -2 of
    hbar*omega0 * [sqrt(1 + c k) + sqrt(1 - c k) - 2],   k = alpha/R^3.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

DIRECTIONS = (1.0, 1.0, -2.0)   # two transverse directions, one axial


def mode_sum(k):
    """Interaction energy in units of hbar*omega0 from the normal modes."""
    return 0.5 * sum(np.sqrt(1 + c * k) + np.sqrt(1 - c * k) - 2
                     for c in DIRECTIONS)


def number_basis(coupling, levels=20):
    """Diagonalize n1 + n2 + 1 + coupling*X1*X2, X = (a + a^dagger)/sqrt(2).

    Returns the energy shift, <X1 X2> and <X1> in the ground state."""
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
    x = (lower + lower.T) / np.sqrt(2)
    n = np.diag(np.arange(levels, dtype=float))
    one = np.eye(levels)
    product = np.kron(x, x)
    h = np.kron(n, one) + np.kron(one, n) + coupling * product
    values, vectors = np.linalg.eigh(h)
    ground = vectors[:, 0]
    return (values[0], ground @ product @ ground,
            ground @ np.kron(x, one) @ ground)


# --- quantum diagonalization against the mode sum and its expansion ---
for k in (0.05, 0.2):
    direct = sum(number_basis(c * k)[0] for c in DIRECTIONS)
    assert abs(direct - mode_sum(k)) < 1e-9
k_small = 0.01
states = [number_basis(c * k_small) for c in DIRECTIONS]
shift = sum(s[0] for s in states)
coupling_mean = sum(c * k_small * s[1] for c, s in zip(DIRECTIONS, states))
assert abs(shift / k_small**2 + 0.75) < 1e-3
assert abs(states[2][0] / k_small**2 + 0.5) < 1e-3      # axial motion only
assert abs(shift / coupling_mean - 0.5) < 1e-3          # half is paid back
for c, s in zip(DIRECTIONS, states):
    assert abs(s[1] / (-c * k_small / 4) - 1) < 1e-3
    assert abs(s[2]) < 1e-10                            # no mean dipole
k_mid = 0.05
direct = sum(number_basis(c * k_mid)[0] for c in DIRECTIONS)
next_coefficient = -(direct + 0.75 * k_mid**2) / k_mid**4
assert abs(next_coefficient / (45 / 64) - 1) < 0.01     # next order is 0.5 %

# --- multipole expansion of the four Coulomb terms, s = 1/R ---
s, u, w = sp.symbols("s u w")
x1, y1, z1, x2, y2, z2 = coords = sp.symbols("x1 y1 z1 x2 y2 z2")
generic = sp.series(1 / sp.sqrt(1 + 2 * s * u + s**2 * w), s, 0, 5).removeO()


def inverse_distance(dx, dy, dz):
    return generic.subs({u: dz, w: dx**2 + dy**2 + dz**2})


coulomb = sp.expand(1 + inverse_distance(x2 - x1, y2 - y1, z2 - z1)
                    - inverse_distance(x2, y2, z2)
                    - inverse_distance(-x1, -y1, -z1))
assert coulomb.coeff(s, 0) == 0 and coulomb.coeff(s, 1) == 0
v3, v4, v5 = (coulomb.coeff(s, p) for p in (2, 3, 4))
assert sp.expand(v3 - (x1 * x2 + y1 * y2 - 2 * z1 * z2)) == 0


def ground_average(expression):
    """Average over the free ground state, each coordinate variance = 1."""
    total = 0
    for powers, factor in sp.Poly(sp.expand(expression), *coords).terms():
        if all(p % 2 == 0 for p in powers):
            total += factor * sp.prod([sp.factorial2(p - 1) for p in powers])
    return total


# Harmonic polynomials of degree l excite exactly l quanta.
for potential in (v3, v4):
    for triple in (coords[:3], coords[3:]):
        assert sp.expand(sum(sp.diff(potential, t, 2) for t in triple)) == 0
assert ground_average(v3 * v5) == 0 and ground_average(v5) == 0
# Second order: two quanta for v3, three for v4; variance = hbar/(2 m omega0).
c8_over_c6_variance = (ground_average(v4**2) / 3) / (ground_average(v3**2) / 2)
c8_factor = float(c8_over_c6_variance) / 2              # times hbar/(m omega0)
assert abs(c8_factor - 5) < 1e-12


# --- general set of dipole-coupled oscillators in Cartesian coordinates ---
def stiffness(sites, alphas, quanta):
    """Matrix whose eigenvalues are the squared mode quanta in eV^2."""
    count = len(sites)
    matrix = np.zeros((3 * count, 3 * count))
    for i in range(count):
        for j in range(count):
            gap = np.subtract(sites[i], sites[j]).astype(float)
            distance = np.linalg.norm(gap)
            block = np.zeros((3, 3))
            if i == j:
                block = quanta[i]**2 * np.eye(3)
            elif distance > 0:
                unit = gap / distance
                block = (quanta[i] * quanta[j] * np.sqrt(alphas[i] * alphas[j])
                         * (np.eye(3) - 3 * np.outer(unit, unit)) / distance**3)
            matrix[3*i:3*i+3, 3*j:3*j+3] = block
    return matrix


def free_energy(sites, alphas, quanta, kt=0.0):
    modes = np.sqrt(np.linalg.eigvalsh(stiffness(sites, alphas, quanta)))
    energy = 0.5 * modes.sum()
    if kt > 0:
        energy += kt * np.log(-np.expm1(-modes / kt)).sum()
    return energy


def interaction(sites, alphas, quanta, kt=0.0):
    alone = sum(free_energy([p], [a], [e], kt)
                for p, a, e in zip(sites, alphas, quanta))
    return free_energy(sites, alphas, quanta, kt) - alone


def sphere_alpha(volume, eps, eps_medium=1.0):
    """Polarizability volume of a dielectric sphere in a medium."""
    return 3 * volume / (4 * np.pi) * (eps - eps_medium) / (eps + 2 * eps_medium)


# Check the sphere by solving its boundary conditions at unit radius and field.
for eps, medium in ((2.13, 1.0), (3.8, 78.0)):
    inner, dipole = np.linalg.solve([[1, 1], [eps, -2 * medium]], [1, medium])
    assert abs(dipole - sphere_alpha(4 * np.pi / 3, eps, medium)) < 1e-12

# --- worked example: two SiO2 units across a dry gap, rough inputs ---
density = 22.0            # formula units per nm^3
eps_optical = 2.13
eps_static = 3.8
quantum = 15.0            # hbar*omega0
lattice_quantum = 0.13    # infrared vibration
water_optical, water_static = 1.77, 78.0
temperature = 300.0       # K
R = 1.0
R_close = 0.4

ev = const.e
kt = const.k * temperature / ev
volume = 1 / density
alpha = sphere_alpha(volume, eps_optical)
k_example = alpha / R**3
c6 = 0.75 * quantum * alpha**2
pair = [(0, 0, 0), (0, 0, R)]
energy = interaction(pair, [alpha] * 2, [quantum] * 2)
assert abs(energy / (quantum * mode_sum(k_example)) - 1) < 1e-7
assert abs(energy * R**6 / (-c6) - 1) < 1e-4
far = interaction([(0, 0, 0), (0, 0, 2 * R)], [alpha] * 2, [quantum] * 2)
assert abs(energy / far / 64 - 1) < 1e-4

step = 0.003
plus, minus = (interaction([(0, 0, 0), (0, 0, R + d)], [alpha] * 2,
                           [quantum] * 2) for d in (step, -step))
force = 6 * c6 / R**7
assert abs((plus - minus) / (2 * step) / force - 1) < 1e-3

r_min = (2 * alpha)**(1 / 3)
for factor, sign in ((1.001, 1), (0.999, -1)):
    lowest = np.linalg.eigvalsh(stiffness(
        [(0, 0, 0), (0, 0, factor * r_min)], [alpha] * 2, [quantum] * 2))[0]
    assert sign * lowest > 0

# Resonance of the solid: where the Clausius-Mossotti permittivity diverges.
packing = 4 * np.pi * density * alpha / 3
bulk_quantum = brentq(lambda e: 1 - packing / (1 - (e / quantum)**2),
                      0.1 * quantum, 0.99 * quantum)
assert abs(bulk_quantum / (quantum * np.sqrt(1 - packing)) - 1) < 1e-9

# --- sizes of neglected effects, each unit modelled at a single centre ---
# The R^-8 figures are for charges bound to one centre. In a real SiO2 unit the
# response is spread over several atoms, which makes this correction larger.
r12_fraction = (45 / 64) * quantum * alpha**4 / R**12 / (c6 / R**6)
hbar2_over_m = const.hbar**2 / const.m_e / ev * 1e18    # eV nm^2
length_squared = hbar2_over_m / quantum                 # hbar/(m omega0)
c8_far = c8_factor * length_squared / R**2
c8_close = c8_factor * length_squared / R_close**2
coulomb_constant = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
electrons = alpha * quantum**2 / (hbar2_over_m * coulomb_constant)

retardation_length = const.hbar * const.c / ev * 1e9 / quantum


def retarded_coefficient(distance):
    """Energy coefficient over hbar*omega0*alpha^2 with the retarded field."""
    b = distance / retardation_length

    def integrand(t):
        x = b * t
        field_squared = 2 * (1 + x + x * x)**2 + 4 * (1 + x)**2
        return field_squared * np.exp(-2 * x) / (1 + t * t)**2
    return quad(integrand, 0, np.inf, limit=200)[0] / (2 * np.pi)


assert abs(retarded_coefficient(0.0) - 0.75) < 1e-7
retarded_near = retarded_coefficient(R) / 0.75
retarded_far = retarded_coefficient(retardation_length) / 0.75

alpha_lattice = sphere_alpha(volume, eps_static) - alpha
with_lattice = interaction([pair[0], pair[0], pair[1], pair[1]],
                           [alpha, alpha_lattice] * 2,
                           [quantum, lattice_quantum] * 2, kt)
lattice_fraction = with_lattice / energy - 1
warm = interaction(pair, [alpha] * 2, [quantum] * 2, kt)
assert abs(warm / energy - 1) < 1e-7                    # electronic part is cold

neighbour = density**(-1 / 3)


def nonadditive_fraction(third):
    sites = pair + [third]
    triple = interaction(sites, [alpha] * 3, [quantum] * 3)
    pairs = sum(interaction([sites[i], sites[j]], [alpha] * 2, [quantum] * 2)
                for i, j in ((0, 1), (0, 2), (1, 2)))
    return (triple - pairs) / energy


behind = nonadditive_fraction((0, 0, -neighbour))
beside = nonadditive_fraction((neighbour, 0, 0))

# Classical limit of the same oscillators: free energy -3 kT alpha^2/R^6.
hot = interaction([(0, 0, 0), (0, 0, 1)], [0.01] * 2, [1.0] * 2, 100.0)
assert abs(hot / (-3 * 100.0 * 0.01**2) - 1) < 1e-3
alpha_wet = sphere_alpha(volume, eps_optical, water_optical)
alpha_wet_static = sphere_alpha(volume, eps_static, water_static)
wet_electronic = 0.75 * quantum * alpha_wet**2 / c6
wet_static = 3 * kt * alpha_wet_static**2 / c6

print(f"Coefficient from number basis, E R^6/(hw0 alpha^2): {shift/k_small**2:.5f}")
print(f"Same, axial motion only: {states[2][0]/k_small**2:.5f}")
print(f"Next coefficient from number basis at k=0.05: {next_coefficient:.4f}")
print(f"Next coefficient, 45/64: {45/64:.4f}")
print(f"Energy shift / mean coupling energy: {shift/coupling_mean:.4f}")
print(f"Input: SiO2 units per volume: {density:.0f} nm^-3")
print(f"Input: silica optical permittivity: {eps_optical:.2f}")
print(f"Input: silica static permittivity: {eps_static:.1f}")
print(f"Input: oscillator quantum hw0: {quantum:.1f} eV")
print(f"Input: lattice quantum: {lattice_quantum:.2f} eV")
print(f"Input: water optical permittivity: {water_optical:.2f}")
print(f"Input: water static permittivity: {water_static:.0f}")
print(f"Input: temperature: {temperature:.0f} K")
print(f"Input: separation R: {R:.1f} nm")
print(f"Volume per unit: {volume:.5f} nm^3")
print(f"Polarizability volume alpha: {alpha:.6f} nm^3")
print(f"Implied resonance of the solid: {bulk_quantum:.2f} eV")
print(f"Effective electrons per unit: {electrons:.2f}")
print(f"Coupling ratio alpha/R^3: {k_example:.6f}")
print(f"Stability limit of R: {r_min:.4f} nm")
print(f"C6: {c6:.4e} eV nm^6")
print(f"C6 converted: {c6*ev*1e-54:.4e} J m^6")
print(f"Pair energy -C6/R^6: {-1e3*c6/R**6:.5f} meV")
print(f"Pair energy, full mode sum: {1e3*energy:.5f} meV")
print(f"Attractive force 6 C6/R^7: {force*ev*1e9*1e12:.5f} pN")
print(f"Thermal energy kT: {1e3*kt:.2f} meV")
print(f"hw0/kT: {quantum/kt:.0f}")
print(f"R^-12 term / R^-6 term at R: {r12_fraction:.2e}")
print(f"hbar/(m w0), electron mass: {length_squared:.5f} nm^2")
print(f"C8/C6 in units of hbar/(m w0): {c8_factor:.2f}")
print(f"R^-8 term / R^-6 term at {R:.1f} nm: {100*c8_far:.2f} %")
print(f"R^-8 term / R^-6 term at {R_close:.1f} nm: {100*c8_close:.1f} %")
print(f"Retardation length c/w0: {retardation_length:.2f} nm")
print(f"Retarded / unretarded energy at R: {retarded_near:.5f}")
print(f"Retarded / unretarded energy at c/w0: {retarded_far:.3f}")
print(f"Lattice polarizability volume: {alpha_lattice:.6f} nm^3")
print(f"Change by lattice vibrations at 300 K: {100*lattice_fraction:+.2f} %")
print(f"Neighbour distance in silica: {neighbour:.3f} nm")
print(f"Non-additive part, neighbour behind: {100*behind:+.2f} %")
print(f"Non-additive part, neighbour beside: {100*beside:+.2f} %")
print(f"Excess alpha in water, optical: {alpha_wet:.6f} nm^3")
print(f"Excess alpha in water, static: {alpha_wet_static:.6f} nm^3")
print(f"Electronic attraction in water / dry C6: {100*wet_electronic:.2f} %")
print(f"Static thermal attraction in water / dry C6: {100*wet_static:.2f} %")
print("OK")
```

Running it gives:

```
Coefficient from number basis, E R^6/(hw0 alpha^2): -0.75007
Same, axial motion only: -0.50006
Next coefficient from number basis at k=0.05: 0.7065
Next coefficient, 45/64: 0.7031
Energy shift / mean coupling energy: 0.5000
Input: SiO2 units per volume: 22 nm^-3
Input: silica optical permittivity: 2.13
Input: silica static permittivity: 3.8
Input: oscillator quantum hw0: 15.0 eV
Input: lattice quantum: 0.13 eV
Input: water optical permittivity: 1.77
Input: water static permittivity: 78
Input: temperature: 300 K
Input: separation R: 1.0 nm
Volume per unit: 0.04545 nm^3
Polarizability volume alpha: 0.002969 nm^3
Implied resonance of the solid: 12.78 eV
Effective electrons per unit: 6.09
Coupling ratio alpha/R^3: 0.002969
Stability limit of R: 0.1811 nm
C6: 9.9171e-05 eV nm^6
C6 converted: 1.5889e-77 J m^6
Pair energy -C6/R^6: -0.09917 meV
Pair energy, full mode sum: -0.09917 meV
Attractive force 6 C6/R^7: 0.09533 pN
Thermal energy kT: 25.85 meV
hw0/kT: 580
R^-12 term / R^-6 term at R: 8.26e-06
hbar/(m w0), electron mass: 0.00508 nm^2
C8/C6 in units of hbar/(m w0): 5.00
R^-8 term / R^-6 term at 1.0 nm: 2.54 %
R^-8 term / R^-6 term at 0.4 nm: 15.9 %
Retardation length c/w0: 13.16 nm
Retarded / unretarded energy at R: 0.99827
Retarded / unretarded energy at c/w0: 0.868
Lattice polarizability volume: 0.002270 nm^3
Change by lattice vibrations at 300 K: +3.21 %
Neighbour distance in silica: 0.357 nm
Non-additive part, neighbour behind: +4.92 %
Non-additive part, neighbour beside: -3.37 %
Excess alpha in water, optical: 0.000689 nm^3
Excess alpha in water, static: -0.005039 nm^3
Electronic attraction in water / dry C6: 5.38 %
Static thermal attraction in water / dry C6: 1.99 %
OK
```
